# Where symmetry puts a band extremum: notes in the margin, worked out at W of an fcc crystal

**The result.** Let a multiplet of Bloch states at $\mathbf k_0$ transform by the matrices $D$.

1. If certain components of $\mathbf q=\mathbf k-\mathbf k_0$ appear in no linear invariant built from $D\times D^*$ that survives time reversal, all branches have zero slope at $\mathbf k_0$ along those components.
2. For a nondegenerate band the gradient lies in the subspace fixed by the little co-group, and it vanishes wherever $\mathbf k_0$ is equivalent to $-\mathbf k_0$.
3. Symmetry need not fix the position of an extremum on a symmetry line: on the line from $\Gamma$ to X of an fcc crystal, a minimum can slide.

**Premises.** The one-electron Hamiltonian is $H=p^2/2m+V(\mathbf r)$ with real, lattice-periodic $V$ and free-electron mass $m$. Spin is left out. The multiplet $|j\rangle$ is orthonormal, contains all states of energy $E_0$ at $\mathbf k_0$, and is separated from the other levels there. "Equivalent" ($\equiv$) means equal up to a reciprocal lattice vector. The little co-group holds the point operations $R$ of the crystal with $R\mathbf k_0\equiv\mathbf k_0$.

---

**Note 1, beside "slope": a degenerate level has a matrix where a single band has a gradient.**

Write a state at $\mathbf k_0+\mathbf q$ as $e^{i\mathbf q\cdot\mathbf r}$ times a function with the Bloch phase of $\mathbf k_0$. That function is an eigenstate of

$$e^{-i\mathbf q\cdot\mathbf r}He^{i\mathbf q\cdot\mathbf r}=H+\frac{\hbar}{m}\,\mathbf q\cdot\mathbf p+\frac{\hbar^2q^2}{2m}.$$

Set $\mathbf q=s\,\mathbf n$ with a unit vector $\mathbf n$. By first-order degenerate perturbation theory, the slopes $dE/ds$ at $s=0$ are the eigenvalues of $H_1(\mathbf n)$, where

$$H_1(\mathbf q)_{ij}=\frac{\hbar}{m}\,\mathbf q\cdot\langle i|\mathbf p|j\rangle .$$

This matrix is Hermitian, so all slopes along $\mathbf n$ vanish if and only if $H_1(\mathbf n)=0$.

**Note 2, beside "invariant": what the little co-group demands.**

Let $U$ represent $R$, together with a translation if the space group requires one. The translation commutes with $\mathbf p$, so $U(\mathbf q\cdot\mathbf p)U^{-1}=(R\mathbf q)\cdot\mathbf p$. Since $U$ commutes with $H$ and keeps the wave vector up to equivalence, it maps the multiplet into itself: $U|j\rangle=\sum_i|i\rangle D_{ij}$. Hence

$$D\,H_1(\mathbf q)\,D^{-1}=H_1(R\mathbf q).\qquad\text{(A)}$$

Write $H_1=\sum_\alpha q_\alpha X_\alpha$. The map $X\to DXD^{-1}$ acts on matrices as $D\times D^*$, and (A) says that the combination of the $q_\alpha$ with the $X_\alpha$ is invariant. If a component $q_\alpha$ occurs in no such combination, then $X_\alpha=0$.

**Note 3, beside "surviving time reversal": which antiunitary operations count.**

Time reversal $\theta$ reverses $\mathbf p$ and $\mathbf k$. The product $a=\theta U$ therefore maps the multiplet into itself when $-R\mathbf k_0\equiv\mathbf k_0$. With $a|j\rangle=\sum_i|i\rangle A_{ij}$, and with numbers conjugated as $a$ passes them,

$$A\,H_1(\mathbf q)^*A^{-1}=H_1(-R\mathbf q).\qquad\text{(B)}$$

An invariant survives if it obeys (B) for each such $R$. If no $R$ satisfies $-R\mathbf k_0\equiv\mathbf k_0$, the products $\theta U$ lead to other wave vectors and (B) places no condition on $H_1$. Notes 1 to 3 together prove statement 1.

**Note 4, beside "nondegenerate": the phases cancel.**

For one state, $H_1(\mathbf q)=\mathbf g\cdot\mathbf q$ with the real gradient $\mathbf g$, and $D$ is a phase that drops out of (A). So $\mathbf g\cdot R\mathbf q=\mathbf g\cdot\mathbf q$ for all $\mathbf q$, which means

$$R\,\mathbf g=\mathbf g\quad\text{for every }R\text{ in the little co-group}.$$

If $\mathbf k_0\equiv-\mathbf k_0$, take $R=1$ in (B). The phase $A$ drops out too, $\mathbf g\cdot\mathbf q=-\mathbf g\cdot\mathbf q$, and $\mathbf g=0$. This proves statement 2. A zero gradient makes $\mathbf k_0$ a stationary point.

**Note 5, beside "need not fix": a minimum that slides.**

On a line $\mathbf k_0=\kappa\,\mathbf e$ through $\Gamma$, operations that fix $\mathbf e$ put no condition on the component of $\mathbf g$ along $\mathbf e$. To show that the full symmetry can leave the position of an extremum free as well, it suffices to exhibit one symmetric band whose minimum can be moved.

Take an fcc lattice with cubic edge $a$, and let $s_i=1-\cos(k_ia)\ge0$ for $i=x,y,z$. Choose $0<\theta_0<\pi$, set $s_0=1-\cos\theta_0$, and define, with $\varepsilon_1>0$,

$$\frac{E(\mathbf k)}{\varepsilon_1}=(s_x+s_y+s_z-s_0)^2+s_xs_y+s_ys_z+s_zs_x .$$

This is a finite Fourier sum over fcc lattice vectors, hence a one-band hopping model. It is even in $\mathbf k$ and has full cubic symmetry. Both parts are nonnegative, and both vanish at $\mathbf k=(\theta_0/a,0,0)$, on the line from $\Gamma$ to X at $(2\pi/a)(1,0,0)$, so a global minimum lies there. In the variables $k_ia$ its curvatures, in units of $\varepsilon_1$, are $2\sin^2\theta_0$ along the line and $1-\cos\theta_0$ across it. All are positive, and the mixed derivatives vanish because $E$ is even in $k_y$ and in $k_z$. As $\theta_0$ varies, the minimum slides along the line while the symmetry stays the same. This proves statement 3.

**Note 6, beside "equivalent to $-\mathbf k_0$": sufficient, but not necessary.**

Consider an fcc crystal with one atom per lattice point, the structure of Al, and the point W,

$$\mathbf k_0=\mathbf K_1=\frac{2\pi}{a}\left(1,\tfrac12,0\right).$$

Reciprocal lattice vectors are $2\pi/a$ times integer triples that are all even or all odd. Since $2\mathbf k_0$ has the triple $(2,1,0)$, W is not equivalent to $-$W. It is equivalent to

$$\mathbf K_2=\frac{2\pi}{a}\left(-1,\tfrac12,0\right),\quad \mathbf K_3=\frac{2\pi}{a}\left(0,-\tfrac12,1\right),\quad \mathbf K_4=\frac{2\pi}{a}\left(0,-\tfrac12,-1\right).$$

The little co-group therefore contains

$$S:(x,y,z)\to(-z,-y,x),\qquad M:(x,y,z)\to(-x,y,z),$$

because $S$ takes $\mathbf K_1\to\mathbf K_3\to\mathbf K_2\to\mathbf K_4\to\mathbf K_1$, and $M$ exchanges $\mathbf K_1$ and $\mathbf K_2$. Now $\det(1-S)=4\ne0$, so $S\mathbf g=\mathbf g$ forces $\mathbf g=0$. Every nondegenerate band is stationary at W, although the criterion $\mathbf k_0\equiv-\mathbf k_0$ does not apply.

**Note 7, beside "a set of components": a doublet at W is flat in two directions.**

Let $|\mathbf K_i\rangle$ be normalised plane waves, and take a doublet that transforms like

$$u_1=\frac{|\mathbf K_1\rangle-|\mathbf K_2\rangle}{\sqrt2},\qquad u_2=\frac{|\mathbf K_3\rangle-|\mathbf K_4\rangle}{\sqrt2}.$$

Following the plane waves gives

$$D(S)=\begin{pmatrix}0&-1\\1&0\end{pmatrix},\qquad D(M)=\begin{pmatrix}-1&0\\0&1\end{pmatrix}.$$

- *Components $q_x,q_z$.* $S^2$ reverses $x$ and $z$ and keeps $y$, while $D(S)^2=-1$ drops out of (A). So $X_x=-X_x$ and $X_z=-X_z$, and both vanish.
- *Component $q_y$.* $M$ keeps $y$, so $X_y$ commutes with $D(M)$ and is diagonal. $S$ reverses $y$, and $D(S)$ exchanges the diagonal entries, so these are opposite.

What remains is

$$H_1(\mathbf q)=\lambda\,q_y\begin{pmatrix}1&0\\0&-1\end{pmatrix},\qquad\lambda\text{ real}.$$

Time reversal combined with inversion about an atom takes $\phi(\mathbf r)$ to $\phi^*(-\mathbf r)$ and leaves each plane wave unchanged. Thus $A=1$ and $-R\mathbf q=\mathbf q$, and (B) requires a real matrix. The invariant survives. The slopes are zero along $q_x$ and $q_z$, and $\pm\lambda$ along $q_y$.

**Note 8, beside "$\lambda$": a model that supplies it.**

Keep the four plane waves $|\mathbf K_i\rangle$. The differences $\mathbf K_1-\mathbf K_2$ and $\mathbf K_3-\mathbf K_4$ are of type 200, and the other four pairs differ by type 111. Cubic symmetry and inversion make the Fourier coefficients of $V$ real and equal within each type: $V_{200}$ and $V_{111}$. Measured from the common kinetic energy plus the mean potential, the levels at W are

$$V_{200}+2V_{111},\qquad V_{200}-2V_{111},\qquad -V_{200}\ \text{(twice)}.$$

The last two states are $u_1,u_2$. The kinetic energy contributes $(\hbar^2/m)\,\mathbf K_i\cdot\mathbf q$ to first order, so

$$\lambda=\frac{\hbar^2}{m}\,\frac{\pi}{a}.$$

For an offset $q$ along $y$ the doublet splits by $\Delta_y=2\lambda q$. Along $x$, $u_2$ stays uncoupled. The state $u_1$ couples to $(|\mathbf K_1\rangle+|\mathbf K_2\rangle)/\sqrt2$ with strength $2\lambda q$, and that state is an equal mixture of the two singlets. For $V_{200}>|V_{111}|$, second-order perturbation theory gives

$$\Delta_x=\frac{(2\lambda q)^2}{2}\left[\frac{1}{2(V_{200}+V_{111})}+\frac{1}{2(V_{200}-V_{111})}\right]=\frac{(2\lambda q)^2\,V_{200}}{2\,(V_{200}^2-V_{111}^2)} .$$

**Note 9: numbers at W.**

For a model fcc metal standing in for Al, assume $a=$ 0.40 nm, $V_{111}=$ 0.2 eV and $V_{200}=$ 0.8 eV. Then $\lambda=$ 0.598 eV nm, a velocity $\lambda/\hbar$ of 9.09 × 10⁵ m/s. Diagonalising the four-wave matrix at $q=$ 0.002 $\times\,2\pi/a=$ 0.0314 nm⁻¹, and at half that offset, gives these splittings of the doublet:

| Offset | Along $y$ (meV) | Along $x$ (meV) |
|---|---|---|
| $q$ | 37.6 | 0.942 |
| $q/2$ | 18.8 | 0.236 |

Halving the offset divides the splitting by 2.00 along $y$ and by 4.00 along $x$: linear where the invariant exists, quadratic where symmetry forbids it. The numbers belong to the model; the zero slopes follow from the symmetry of W.